# Choosing Mesh and Stopping Criterion for Steady Ionic Current in Metallization Cells: verification in Python

```python
"""
Result under test: in a one-dimensional Poisson-Nernst-Planck cell with
Scharfetter-Gummel fluxes and Butler-Volmer electrodes, the steady cation
current is the same at every face; before that, only ionic plus displacement
current is uniform. Its value is checked against a continuous solution.

Scaled symbols: x/L; p, n = cation, anion concentration / c0; phi = potential
/ (kT/e); time / (L^2/D); flux / (D c0/L); delta^2 = eps kT/(e^2 c0 L^2);
stern = compact-layer thickness / L; k = exchange rate; c_ref = reference
cation concentration; dn = anion / cation diffusivity; v = left metal
potential (right metal is at zero). Positive flux runs left to right.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_bvp, solve_ivp
from scipy.linalg import solve_banded


def bernoulli(x):
    """x/(exp(x)-1), by series near zero, for real or complex x."""
    small = np.abs(x) < 0.1
    safe = np.where(small, 1.0, x)
    y = x * x
    series = (1 - x / 2 + y / 12 - y**2 / 720 + y**3 / 30240
              - y**4 / 1209600)
    return np.where(small, series, safe / (np.exp(safe) - 1))


def dissolution(p, drop, k, c_ref):
    """Butler-Volmer rate from metal into film, transfer coefficient 1/2."""
    return k * (np.exp(drop / 2) - p / c_ref * np.exp(-drop / 2))


def face_quantities(u, h, v, delta, stern, k, c_ref, dn):
    """Cation flux, anion flux, electric displacement, electrodes included."""
    p, n, phi = u.T
    step = np.diff(phi)
    b_plus, b_minus = bernoulli(step), bernoulli(-step)
    jp = (b_plus * p[:-1] - b_minus * p[1:]) / h
    jn = dn * (b_minus * n[:-1] - b_plus * n[1:]) / h
    left = dissolution(p[0], v - phi[0], k, c_ref)
    right = -dissolution(p[-1], -phi[-1], k, c_ref)
    jp = np.concatenate([[left], jp, [right]])
    jn = np.concatenate([[0], jn, [0]])
    disp = delta**2 * np.concatenate(
        [[(v - phi[0]) / stern], -step / h, [phi[-1] / stern]])
    return jp, jn, disp


def newton_step(u_old, dt, h, w, par):
    """One backward Euler step; complex-step Jacobian with three colours."""
    def residual(u):
        jp, jn, disp = face_quantities(u, h, **par)
        return np.stack([w * (u[:, 0] - u_old[:, 0]) / dt + np.diff(jp),
                         w * (u[:, 1] - u_old[:, 1]) / dt + np.diff(jn),
                         np.diff(disp) - w * (u[:, 0] - u[:, 1])], axis=1)
    u = u_old.copy()
    nodes = np.arange(len(u))
    for _ in range(60):
        band = np.zeros((11, u.size))
        for colour in range(3):
            source = nodes + (colour - nodes + 1) % 3 - 1
            ok = (source >= 0) & (source < len(u))
            for var in range(3):
                z = u.astype(complex)
                z[colour::3, var] += 1e-30j
                slope = residual(z).imag / 1e-30
                col = 3 * source[ok] + var
                for eq in range(3):
                    row = 3 * nodes[ok] + eq
                    band[5 + row - col, col] = slope[ok, eq]
        change = solve_banded((5, 5), band, -residual(u).ravel())
        change = change.reshape(u.shape)
        u = u + change * min(1.0, 3 / max(np.abs(change[:, 2]).max(), 1e-99))
        if np.abs(change).max() < 1e-8:
            return u
    raise RuntimeError("Newton iteration did not converge")


def march(cells, par, growth=1.7):
    """Switch the voltage on at time zero and march to the steady state."""
    x = (1 - np.cos(np.pi * np.arange(cells + 1) / cells)) / 2
    h = np.diff(x)
    w = np.concatenate([[h[0] / 2], (h[1:] + h[:-1]) / 2, [h[-1] / 2]])
    slope = -par["v"] / (1 + 2 * par["stern"])
    u = np.stack([np.ones_like(x), np.ones_like(x),
                  -slope * (1 + par["stern"] - x)], axis=1)
    disp_old = face_quantities(u, h, **par)[2]
    time, dt, late, history = 0.0, 1e-5, 0, []
    while late < 15:
        u = newton_step(u, dt, h, w, par)
        time += dt
        jp, jn, disp = face_quantities(u, h, **par)
        history.append((time, jp - jn, jp - jn + (disp - disp_old) / dt))
        disp_old = disp
        late += dt >= 10
        dt = min(10.0, dt * growth)
    return dict(x=x, h=h, w=w, u=u, jp=jp, jn=jn, J=jp[cells // 2],
                spread=np.ptp(jp) / max(abs(jp.mean()), 1e-99),
                history=history)


# ---- example: round parameters, rough regime of moist Ag/Ta2O5/Pt ----
T, eps_r, L, c0 = 300.0, 25.0, 20e-9, 1e25
D, dn, j0, s_len, V = 1e-14, 0.2, 2.0, 0.4e-9, 0.2
e, eps = sc.e, eps_r * sc.epsilon_0
vt = sc.k * T / e
tau = L**2 / D
j_unit = e * D * c0 / L * 1e-4                      # A/cm2
delta = np.sqrt(eps * vt / (e * c0)) / L
par = dict(v=V / vt, delta=delta, stern=s_len / L,
           k=j0 * 1e-4 / j_unit, c_ref=1.0, dn=dn)

# ---- face flux against direct integration between two nodes ----
width, rise, c_left, c_right = 0.3, 2.7, 1.4, 0.3
for z in (1, -1):
    flux = (bernoulli(z * rise) * c_left
            - bernoulli(-z * rise) * c_right) / width
    path = solve_ivp(lambda s, c: -flux - z * c * rise / width,
                     (0, width), [c_left], rtol=1e-11, atol=1e-13)
    assert abs(path.y[0, -1] - c_right) < 1e-8


# ---- central differences fail where the exponential flux is exact ----
def drift_profile(a, b, cells=5):
    m = np.eye(cells + 1)
    for i in range(1, cells):
        m[i, i - 1:i + 2] = a, -(a + b), b
    return np.linalg.solve(m, np.eye(cells + 1)[0])


grid = np.linspace(0, 1, 6)
exact = (np.exp(-20 * grid) - np.exp(-20)) / (1 - np.exp(-20))
central = drift_profile(1 - 4 / 2, 1 + 4 / 2)
expo = drift_profile(float(bernoulli(4.0)), float(bernoulli(-4.0)))
assert np.abs(expo - exact).max() < 1e-12 and central.min() < -0.01

# ---- equilibrium with charged double layers ----
eq = march(80, dict(par, v=0.0, c_ref=3.0))
assert np.abs(eq["jp"]).max() < 1e-8
assert np.abs(eq["u"][:, 0] * np.exp(eq["u"][:, 2]) - 3).max() < 1e-7

# ---- small-voltage and thin-double-layer limits ----
low = march(80, dict(par, v=1e-3))
low_law = 1e-3 / (1 + 2 / par["k"])
assert abs(low["J"] / low_law - 1) < 1e-5
thin_err = []
for d in (0.005, 0.00125):
    thin = march(300, dict(v=4.0, delta=d, stern=0.1 * d, k=1e5,
                           c_ref=1.0, dn=1.0))
    thin_err.append(abs(thin["J"] / (4 * np.tanh(1.0)) - 1))
assert thin_err[1] < 3e-3 and thin_err[1] < thin_err[0]

# ---- steady state on several meshes; continuous solution ----
runs = {m: march(m, par) for m in (10, 60, 120)}
runs[240] = march(240, par, growth=1.1)
best = runs[240]


def ode(x, y, q):
    p, n, phi, g, mass = y
    return np.vstack([-q[0] - p * g, n * g, g, -(p - n) / delta**2, n])


def ends(a, b, q):
    s, k, v = par["stern"], par["k"], par["v"]
    return np.array([a[2] - s * a[3] - v, b[2] + s * b[3], a[4], b[4] - 1,
                     q[0] - dissolution(a[0], v - a[2], k, 1.0),
                     q[0] + dissolution(b[0], -b[2], k, 1.0)])


g = runs[60]
gp, gn, gphi = g["u"].T
guess = np.vstack([gp, gn, gphi, np.gradient(gphi, g["x"]),
                   np.cumsum(g["w"] * gn)])
bvp = solve_bvp(ode, ends, g["x"], guess, p=[g["J"]], tol=1e-8,
                max_nodes=20000)
assert bvp.success
J_ref = bvp.p[0]
err = {m: abs(r["J"] / J_ref - 1) for m, r in runs.items()}
ratios = err[60] / err[120], err[120] / err[240]
assert all(3.3 < r < 4.7 for r in ratios) and err[240] < 1e-3
assert np.abs(best["u"][:, :3].T - bvp.sol(best["x"])[:3]).max() < 1e-2
for r in runs.values():
    assert r["spread"] < 1e-9 and np.abs(r["jn"]).max() < 1e-8
    assert abs(r["w"] @ r["u"][:, 1] - 1) < 1e-8 and r["u"][:, :2].min() > 0
coarse = runs[10]
cp, _, cphi = coarse["u"].T
naive = -(np.diff(cp) + (cp[1:] + cp[:-1]) / 2 * np.diff(cphi)) / coarse["h"]
naive_spread = np.ptp(naive) / coarse["J"]
assert err[10] > 1e-4 and naive_spread > 1e-4
other = march(120, dict(par, dn=3.0))
assert abs(other["J"] / runs[120]["J"] - 1) < 1e-8

# ---- transient: total current uniform, ionic current not ----
lengths = np.concatenate([[par["stern"]], best["h"], [par["stern"]]])
total_spread = 0.0
for t, ionic, total in best["history"]:
    total_spread = max(total_spread, np.ptp(total) / abs(total.mean()))
    assert abs(lengths @ ionic / lengths.sum() / total[0] - 1) < 1e-6
assert total_spread < 1e-6
assert np.ptp(best["history"][0][1]) > 0.1 * best["J"]
finer = march(240, par, growth=1.05)


def total_at(run, t):
    times = [row[0] for row in run["history"]]
    return np.interp(t, times, [row[2][0] for row in run["history"]])


t_check = 1e-3 / tau
time_error = abs(total_at(best, t_check) / total_at(finer, t_check) - 1)

# ---- voltage budget ----
p, n, phi = best["u"].T
mu = phi + np.log(p)
eta_a, eta_t, eta_c = par["v"] - mu[0], mu[0] - mu[-1], mu[-1]
drop_a = par["v"] - phi[0]
assert min(eta_a, eta_t, eta_c) > 0
assert abs(par["k"] * np.exp(drop_a / 2) * (1 - np.exp(-eta_a))
           / best["J"] - 1) < 1e-8

# ---- sizes of neglected effects ----
j = best["J"] * j_unit
bjerrum = e / (4 * np.pi * eps * vt)
field = np.abs(np.diff(phi) / best["h"]).max() * vt / L
stern_field = max(abs(drop_a), abs(phi[-1])) * vt / s_len
hop, site = 0.5e-9, 0.5e-9
xh = field * hop / (2 * vt)
barrier, mass, eps_opt = 1.0, 0.3, 4.5
lowering = np.sqrt(e * field / (4 * np.pi * eps_opt * sc.epsilon_0))
richardson = 4 * np.pi * mass * sc.m_e * sc.k**2 * e / sc.h**3
leak = richardson * T**2 * np.exp(-(barrier - lowering) / vt) * 1e-4
kappa = np.sqrt(2 * mass * sc.m_e * barrier * e) / sc.hbar
atom = (0.409e-9)**3 / 4
speed = j * 1e4 / e * atom
k_heat, gamma = 1.0, 1.2
heat = j * 1e4 * V * L / k_heat
radius = 2 * gamma * atom / (e * eta_c * vt)
count = c0 * L**3

print(f"T {T:.0f} K; L {L*1e9:.0f} nm; eps_r {eps_r:.0f}; V {V:.2f} V")
print(f"c0 {c0*1e-6:.1e} cm^-3; D {D*1e4:.1e} cm2/s; anion/cation D {dn}")
print(f"exchange current {j0*1e-4:.1e} A/cm2; compact {s_len*1e9:.1f} nm")
print(f"kT/e {vt*1e3:.3f} mV; L^2/D {tau*1e3:.1f} ms")
print(f"current unit eDc0/L {j_unit:.4e} A/cm2")
print(f"scaled: v {par['v']:.4f}, delta {delta:.5f}, k {par['k']:.4f}, "
      f"stern {par['stern']:.3f}")
print(f"Debye length {delta*L/np.sqrt(2)*1e9:.3f} nm")
print(f"central scheme lowest concentration {central.min():.4f} (scaled)")
print(f"exponential scheme lowest inner value {expo[1:-1].min():.2e}")
print(f"low-voltage J/law - 1: {low['J']/low_law-1:.1e}")
print(f"low-voltage area resistance {1e-3*vt/(low['J']*j_unit):.1f} ohm cm2")
print(f"thin-layer law error: {thin_err[0]:.2e} at delta 0.005, "
      f"{thin_err[1]:.2e} at 0.00125")
print(f"continuous solution: scaled flux {J_ref:.7f}")
for m, r in runs.items():
    print(f"{m} cells: flux {r['J']:.7f}, error {err[m]:.2e}, "
          f"face spread {r['spread']:.1e}")
print(f"error ratios on halving: {ratios[0]:.3f}, {ratios[1]:.3f}")
print(f"10 cells, central flux on same solution: spread {naive_spread:.3f}")
print(f"steady current {j:.4e} A/cm2; over neutral-film limit 4: {best['J']/4:.4f}")
for name, i in (("left", 0), ("middle", 120), ("right", 240)):
    print(f"{name}: p {p[i]:.4f} c0, n {n[i]:.4f} c0, "
          f"phi {phi[i]*vt*1e3:.2f} mV")
print(f"losses: anode {eta_a*vt*1e3:.2f}, transport {eta_t*vt*1e3:.2f}, "
      f"cathode {eta_c*vt*1e3:.2f} mV")
for volt in (0.05, 0.1, 0.2, 0.4):
    r = march(120, dict(par, v=volt / vt))
    assert r["spread"] < 1e-9
    print(f"V {volt:.2f} V: current {r['J']*j_unit:.4e} A/cm2, "
          f"J/4 {r['J']/4:.4f}")
times = np.array([row[0] for row in best["history"]]) * tau
for target in (1e-5, 1e-4, 1e-3, 1e-2, 1e-1):
    t, ionic, total = best["history"][int(np.abs(times - target).argmin())]
    print(f"t {t*tau*1e3:.4f} ms: ionic {ionic.min()*j_unit:.3e} to "
          f"{ionic.max()*j_unit:.3e}, total {total[0]*j_unit:.3e} A/cm2")
print(f"largest relative spread of total current {total_spread:.1e}")
print(f"time-step sensitivity of total current at 1 ms {time_error:.1e}")
print(f"Bjerrum length {bjerrum*1e9:.3f} nm; over mean anion spacing "
      f"{bjerrum*c0**(1/3):.3f}")
print(f"image attraction at compact plane {bjerrum/(4*s_len):.2f} kT")
print(f"peak site filling {(p+n).max()*c0*site**3:.2e} (0.5 nm sites)")
print(f"peak field: film {field*1e-8:.3f}, compact layer "
      f"{stern_field*1e-8:.3f} MV/cm")
print(f"hopping enhancement {np.sinh(xh)/xh-1:.3e} (0.5 nm hop)")
print(f"thermionic leakage, upper bound from peak (anode) field: {leak:.1e} A/cm2 (1 eV barrier, mass 0.3)")
print(f"tunnelling log10 transmission {-2*kappa*L/np.log(10):.1f}")
print(f"heating {heat:.1e} K (1 W/mK film)")
print(f"silver growth {speed*1e9:.4f} nm/s; L^2/D growth/L "
      f"{speed*tau/L:.2e}")
print(f"capillary radius {radius*1e9:.2f} nm (1.2 J/m2 surface energy)")
print(f"anions in a 20 nm cube {count:.0f}; fluctuation {count**-0.5:.3f}")
print("all assertions hold")
```

Output:

```
T 300 K; L 20 nm; eps_r 25; V 0.20 V
c0 1.0e+19 cm^-3; D 1.0e-10 cm2/s; anion/cation D 0.2
exchange current 2.0e-04 A/cm2; compact 0.4 nm
kT/e 25.852 mV; L^2/D 40.0 ms
current unit eDc0/L 8.0109e-05 A/cm2
scaled: v 7.7363, delta 0.09449, k 2.4966, stern 0.020
Debye length 1.336 nm
central scheme lowest concentration -0.3279 (scaled)
exponential scheme lowest inner value 1.10e-07
low-voltage J/law - 1: -6.3e-09
low-voltage area resistance 581.2 ohm cm2
thin-layer law error: 1.10e-02 at delta 0.005, 2.80e-03 at 0.00125
continuous solution: scaled flux 3.3583554
10 cells: flux 3.3863629, error 8.34e-03, face spread 3.8e-15
60 cells: flux 3.3592518, error 2.67e-04, face spread 1.2e-13
120 cells: flux 3.3585804, error 6.70e-05, face spread 1.6e-13
240 cells: flux 3.3584117, error 1.68e-05, face spread 1.8e-12
error ratios on halving: 3.985, 3.996
10 cells, central flux on same solution: spread 0.198
steady current 2.6904e-04 A/cm2; over neutral-film limit 4: 0.8396
left: p 0.3032 c0, n 11.1793 c0, phi 177.61 mV
middle: p 0.7624 c0, n 0.7048 c0, phi 106.16 mV
right: p 1.7433 c0, n 0.0177 c0, phi 10.95 mV
losses: anode 53.24, transport 121.44, cathode 25.31 mV
V 0.05 V: current 8.4073e-05 A/cm2, J/4 0.2624
V 0.10 V: current 1.5826e-04 A/cm2, J/4 0.4939
V 0.20 V: current 2.6905e-04 A/cm2, J/4 0.8396
V 0.40 V: current 4.1562e-04 A/cm2, J/4 1.2970
t 0.0098 ms: ionic 5.186e-05 to 7.138e-04, total 6.685e-04 A/cm2
t 0.0982 ms: ionic 9.634e-05 to 6.945e-04, total 6.199e-04 A/cm2
t 1.0026 ms: ionic 1.976e-04 to 4.875e-04, total 4.415e-04 A/cm2
t 9.9103 ms: ionic 2.716e-04 to 3.009e-04, total 2.928e-04 A/cm2
t 97.6488 ms: ionic 2.690e-04 to 2.690e-04, total 2.690e-04 A/cm2
largest relative spread of total current 1.5e-09
time-step sensitivity of total current at 1 ms 3.0e-03
Bjerrum length 2.228 nm; over mean anion spacing 0.480
image attraction at compact plane 1.39 kT
peak site filling 1.44e-02 (0.5 nm sites)
peak field: film 0.559, compact layer 0.560 MV/cm
hopping enhancement 4.948e-02 (0.5 nm hop)
thermionic leakage, upper bound from peak (anode) field: 9.1e-09 A/cm2 (1 eV barrier, mass 0.3)
tunnelling log10 transmission -48.7
heating 1.1e-08 K (1 W/mK film)
silver growth 0.2872 nm/s; L^2/D growth/L 5.74e-04
capillary radius 10.12 nm (1.2 J/m2 surface energy)
anions in a 20 nm cube 80; fluctuation 0.112
all assertions hold
```
